# Vibronic bending levels of a linear triatomic molecule in a Π state: verification in Python

```python
"""Renner-Teller levels of a Pi state (harmonic bend, no spin), atomic units.
Tested claims:
 (A) Sigma+/- levels = omega*sqrt(1 +/- eps)*(v+1), v odd, exact.
 (B) lowest level of K>=1: omega*[K - eps^2 K(K+1)/8
     + eps^4 K(K+1)(K^2-3K-5)/128 + O(eps^6)], even in eps.
Independent roads: (1) Cartesian two-state sinc grid built from k', k'', mu,
with K and reflection parity measured on the eigenvectors; (2) radial K-blocks
with matrix elements from Gauss-Laguerre quadrature."""
import numpy as np
from scipy.linalg import eigh
from scipy.special import roots_laguerre, eval_genlaguerre, gammaln
from scipy.constants import physical_constants

CM = physical_constants["hartree-inverse meter relationship"][0] / 100.0
mu, k_in, k_out = 15000.0, 0.07344, 0.09936      # chosen inputs
k = 0.5 * (k_in + k_out)
eps = (k_in - k_out) / (k_in + k_out)
omega = np.sqrt(k / mu)
length = 1.0 / np.sqrt(mu * omega)

def c2(K): return -K * (K + 1) / 8.0
def c4(K): return K * (K + 1) * (K * K - 3 * K - 5) / 128.0

# ---------- road 2: radial blocks, t = q^2 ----------
NB = 20
t, w = roots_laguerre(40)      # exact for the polynomial degrees met here

def radial(l):
    m = abs(l)
    return np.array([np.exp(0.5 * (gammaln(n + 1) - gammaln(n + m + 1)))
                     * t ** (m / 2) * eval_genlaguerre(n, m, t) for n in range(NB)])

def q2_block(K):
    """<n', l=K+1| q^2 e^{2i phi} |n, l=K-1> by quadrature."""
    return (radial(K + 1) * w * t) @ radial(K - 1).T

def block_levels(K, e):
    """Levels of block K in units of omega."""
    n = np.arange(NB)
    c = 0.5 * e * q2_block(K)
    h = np.block([[np.diag(2.0 * n + abs(K - 1) + 1), c.T],
                  [c, np.diag(2.0 * n + K + 2)]])
    return np.linalg.eigvalsh(h)

for l in (0, 1, 6, 13):
    r = radial(l)
    assert np.allclose((r * w) @ r.T, np.eye(NB), atol=1e-9)
for K in range(1, 6):
    m = q2_block(K)
    assert abs(m[0, 0] ** 2 - K * (K + 1)) < 1e-9       # unique -> v+2
    assert np.max(np.abs(m[1:, 0])) < 1e-9              # and to nothing else
    assert abs(m[0, 1] ** 2 - 4 * (K + 1)) < 1e-9       # fourth-order paths
    assert abs(m[0, 2] ** 2 - 2) < 1e-9
    for n in range(1, 5):                               # same-shell element
        v = 2 * n + K - 1
        assert abs(m[n - 1, n] ** 2 - ((v + 1) ** 2 - K * K)) < 1e-8
big = 0.5                                               # (A) at large eps
ladder = np.sort([np.sqrt(1 + s * big) * (v + 1) for s in (1, -1) for v in (1, 3, 5, 7)])
assert np.allclose(block_levels(0, big)[:5], ladder[:5], atol=1e-9)
es = 0.01 * np.arange(1, 7)
fits = {}
for K in range(1, 6):
    assert abs(block_levels(K, 0.2)[0] - block_levels(K, -0.2)[0]) < 1e-12
    y = np.array([(block_levels(K, e)[0] - K) / e ** 2 for e in es])
    p = np.polyfit((es / es[-1]) ** 2, y, 5)
    fits[K] = (p[-1], p[-2] / es[-1] ** 2)
    assert abs(fits[K][0] - c2(K)) < 1e-7
    assert abs(fits[K][1] - c4(K)) < 1e-4   # round-off amplified by 1/eps^4
    lv = block_levels(K, 1e-3)              # pair v=K+1: first-order slope
    slope = (lv[2] - lv[1]) / 2e-3
    assert abs(slope / (0.5 * np.sqrt((K + 2) ** 2 - K * K)) - 1) < 1e-4

# ---------- road 1: Cartesian grid, components |x>, |y> ----------
N = 32
x = np.linspace(-6.6, 6.6, N) * length
dx = x[1] - x[0]
d = np.subtract.outer(np.arange(N), np.arange(N))
safe = np.where(d == 0, 1, d).astype(float)
sign = np.where(d % 2 == 0, 1.0, -1.0)
T1 = np.where(d == 0, np.pi ** 2 / 3, 2 * sign / safe ** 2) / (2 * mu * dx ** 2)
D1 = np.where(d == 0, 0.0, sign / safe) / dx
T2 = np.kron(T1, np.eye(N)) + np.kron(np.eye(N), T1)
X, Y = np.meshgrid(x, x, indexing="ij")
Vxx = 0.5 * (k_in * X ** 2 + k_out * Y ** 2).ravel()
Vyy = 0.5 * (k_in * Y ** 2 + k_out * X ** 2).ravel()
Vxy = 0.5 * ((k_in - k_out) * X * Y).ravel()
H = np.block([[T2 + np.diag(Vxx), np.diag(Vxy)], [np.diag(Vxy), T2 + np.diag(Vyy)]])
E, U = eigh(H, subset_by_index=[0, 59])

def dphi(a): return X * (a @ D1.T) - Y * (D1 @ a)

Klab, parity = [], []
for j in range(len(E)):
    a, b = U[:, j].reshape(2, N, N)
    K2 = np.sum((dphi(a) + b) ** 2) + np.sum((dphi(b) - a) ** 2)
    Kj = int(round(np.sqrt(K2)))
    if j < 50:
        assert abs(K2 - Kj ** 2) < 1e-4                 # K is conserved
    Klab.append(Kj)
    parity.append(np.sum(a * a[:, ::-1]) - np.sum(b * b[:, ::-1]))
Klab, parity = np.array(Klab), np.array(parity)

print(f"mu = {mu:.1f} m_e; k' = {k_in:.5f}, k'' = {k_out:.5f} Eh/bohr^2")
print(f"k = {k:.5f} Eh/bohr^2; epsilon = {eps:.5f}; 1 Eh = {CM:.2f} cm^-1")
print(f"omega = {omega:.6e} Eh = {omega*CM:.3f} cm^-1; length = {length:.6f} bohr")
print(f"g = eps*omega/2 = {eps*omega/2:.6e} Eh")
for s, name in ((1, "Sigma+"), (-1, "Sigma-")):
    f = np.sqrt(1 + s * eps)
    print(f"{name}: sqrt(1{'+' if s > 0 else '-'}eps) = {f:.7f}; frequency {omega*f:.7e} Eh")
    grid = E[(Klab == 0) & (s * parity > 0.999)]
    assert len(grid) >= 3
    for n, v in enumerate((1, 3, 5)):
        formula = omega * f * (v + 1)
        assert abs(grid[n] - formula) < 1e-7 * omega
        print(f" {name} v={v}: formula {formula:.8e}, grid {grid[n]:.8e} Eh"
              f" ({formula*CM:.2f} cm^-1)")
split = 2 * omega * (np.sqrt(1 - eps) - np.sqrt(1 + eps))
print(f"v=1 Sigma- minus Sigma+ = {split:.6e} Eh = {split*CM:.2f} cm^-1")
for K in range(1, 6):
    print(f"K={K}: c2 {c2(K):.6f} fit {fits[K][0]:.6f}; c4 {c4(K):.6f} fit {fits[K][1]:.5f}"
          " (dimensionless)")
for K in range(1, 5):
    grid = E[Klab == K][0]
    e2, e4 = omega * eps ** 2 * c2(K), omega * eps ** 4 * c4(K)
    res = grid - (omega * K + e2 + e4)
    assert abs(grid - omega * block_levels(K, eps)[0]) < 1e-7 * omega
    assert abs(res) < omega * (eps * (K + 1) / 2) ** 6  # loose bound, well above the actual sixth-order term
    print(f"unique K={K}: omega*K {omega*K:.4e}, E2 {e2:.5e}, E4 {e4:.4e} Eh")
    print(f"  to eps^2 {omega*K+e2:.8e}, to eps^4 {omega*K+e2+e4:.8e}, grid {grid:.8e} Eh")
    print(f"  E2 = {e2*CM:.3f} cm^-1; residual after eps^4 = {res:.2e} Eh")
pair = E[Klab == 1][[2, 4]]          # each K=1 level appears twice (+K, -K)
assert np.allclose(pair, omega * block_levels(1, eps)[1:3], atol=1e-7 * omega)
half = 0.5 * abs(eps) * omega * np.sqrt(8.0)
print(f"v=2 K=1 pair: grid {pair[0]:.7e}, {pair[1]:.7e} Eh")
print(f"  half splitting: grid {(pair[1]-pair[0])/2:.5e}, first order {half:.5e} Eh"
      f" ({half*CM:.2f} cm^-1)")
K = 12
shift = omega * (block_levels(K, eps)[0] - K)
print(f"K=12: |eps|K/2 = {abs(eps)*K/2:.2f}; numerical shift {shift:.5e} Eh")
print(f"  E2 {omega*eps**2*c2(K):.5e}, E2+E4 {omega*(eps**2*c2(K)+eps**4*c4(K)):.5e} Eh")
print("eps=0.5 K=0 block/omega:", np.round(block_levels(0, big)[:5], 7))
print("eps=0.5 formula/omega:  ", np.round(ladder[:5], 7))
print("ALL CHECKS PASSED")
```

Output:

```
mu = 15000.0 m_e; k' = 0.07344, k'' = 0.09936 Eh/bohr^2
k = 0.08640 Eh/bohr^2; epsilon = -0.15000; 1 Eh = 219474.63 cm^-1
omega = 2.400000e-03 Eh = 526.739 cm^-1; length = 0.166667 bohr
g = eps*omega/2 = -1.800000e-04 Eh
Sigma+: sqrt(1+eps) = 0.9219544; frequency 2.2126907e-03 Eh
 Sigma+ v=1: formula 4.42538134e-03, grid 4.42538134e-03 Eh (971.26 cm^-1)
 Sigma+ v=3: formula 8.85076268e-03, grid 8.85076268e-03 Eh (1942.52 cm^-1)
 Sigma+ v=5: formula 1.32761440e-02, grid 1.32761440e-02 Eh (2913.78 cm^-1)
Sigma-: sqrt(1-eps) = 1.0723805; frequency 2.5737133e-03 Eh
 Sigma- v=1: formula 5.14742654e-03, grid 5.14742654e-03 Eh (1129.73 cm^-1)
 Sigma- v=3: formula 1.02948531e-02, grid 1.02948531e-02 Eh (2259.46 cm^-1)
 Sigma- v=5: formula 1.54422796e-02, grid 1.54422796e-02 Eh (3389.19 cm^-1)
v=1 Sigma- minus Sigma+ = 7.220452e-04 Eh = 158.47 cm^-1
K=1: c2 -0.250000 fit -0.250000; c4 -0.109375 fit -0.10937 (dimensionless)
K=2: c2 -0.750000 fit -0.750000; c4 -0.328125 fit -0.32812 (dimensionless)
K=3: c2 -1.500000 fit -1.500000; c4 -0.468750 fit -0.46875 (dimensionless)
K=4: c2 -2.500000 fit -2.500000; c4 -0.156250 fit -0.15625 (dimensionless)
K=5: c2 -3.750000 fit -3.750000; c4 1.171875 fit 1.17187 (dimensionless)
unique K=1: omega*K 2.4000e-03, E2 -1.35000e-05, E4 -1.3289e-07 Eh
  to eps^2 2.38650000e-03, to eps^4 2.38636711e-03, grid 2.38636510e-03 Eh
  E2 = -2.963 cm^-1; residual after eps^4 = -2.01e-09 Eh
unique K=2: omega*K 4.8000e-03, E2 -4.05000e-05, E4 -3.9867e-07 Eh
  to eps^2 4.75950000e-03, to eps^4 4.75910133e-03, grid 4.75909619e-03 Eh
  E2 = -8.889 cm^-1; residual after eps^4 = -5.14e-09 Eh
unique K=3: omega*K 7.2000e-03, E2 -8.10000e-05, E4 -5.6953e-07 Eh
  to eps^2 7.11900000e-03, to eps^4 7.11843047e-03, grid 7.11842689e-03 Eh
  E2 = -17.777 cm^-1; residual after eps^4 = -3.58e-09 Eh
unique K=4: omega*K 9.6000e-03, E2 -1.35000e-04, E4 -1.8984e-07 Eh
  to eps^2 9.46500000e-03, to eps^4 9.46481016e-03, grid 9.46480722e-03 Eh
  E2 = -29.629 cm^-1; residual after eps^4 = -2.94e-09 Eh
v=2 K=1 pair: grid 6.6693163e-03, 7.6897689e-03 Eh
  half splitting: grid 5.10226e-04, first order 5.09117e-04 Eh (111.74 cm^-1)
K=12: |eps|K/2 = 0.90; numerical shift -9.36484e-04 Eh
  E2 -1.05300e-03, E2+E4 -9.00480e-04 Eh
eps=0.5 K=0 block/omega: [1.4142136 2.4494897 2.8284271 4.2426407 4.8989795]
eps=0.5 formula/omega:   [1.4142136 2.4494897 2.8284271 4.2426407 4.8989795]
ALL CHECKS PASSED
```
